# Zero-point correction to the absorption energy of hydrogen in palladium

## Question

Palladium absorbs hydrogen into the octahedral sites of its fcc lattice. An energy calculation with fixed nuclei gives the absorption energy per hydrogen atom,

$$\Delta E=E(\text{host}+\mathrm H)-E(\text{host})-\tfrac12E(\mathrm H_2),$$

which is negative when absorption releases energy. The zero-point motion of the nuclei must still be added. The harmonic quantum of hydrogen in the site is $\varepsilon_s=69$ meV, and that of the molecular stretch is $\varepsilon_m=546$ meV.

Assume at first that the site is undistorted, that the vibrations of the host are unchanged by absorption, and that the gas consists of isolated molecules in their ground state.

## (a) The absorbed atom

**How many vibrations does the absorbed atom have, and what is its zero-point energy?**

**Answer.** The host atoms are much heavier than hydrogen, so treat them as fixed. Let $(x,y,z)$ be the displacement of hydrogen from the site centre, where the force vanishes. To second order,

$$V=V_0+\tfrac12\sum_{i,j}K_{ij}x_ix_j .$$

The site has mirror planes through its centre. Reflection $x\to-x$ reverses the sign of $xy$ and $xz$ but leaves $V$ unchanged, so $K_{xy}=K_{xz}=0$. Reflection $y\to-y$ likewise removes $K_{yz}$. The cubic rotations interchange the axes, so the diagonal elements are equal:

$$V=V_0+\tfrac12K(x^2+y^2+z^2).$$

These are three independent oscillators with the same frequency $\omega=\sqrt{K/m}$, where $m$ is the mass of hydrogen. For one of them, take $\psi=e^{-m\omega x^2/2\hbar}$. Differentiating twice gives

$$-\frac{\hbar^2}{2m}\frac{\psi''}{\psi}=\frac{\hbar\omega}{2}-\frac12m\omega^2x^2 .$$

Adding the potential cancels the $x^2$ term and leaves the energy $\hbar\omega/2$. The function has no node, so this is the ground state. With $\varepsilon_s=\hbar\omega$,

$$Z_s=3\times\tfrac12\varepsilon_s=\tfrac32(69)=103.5\ \text{meV}.$$

In a distorted site the three quanta may differ, and $Z_s$ is then half their sum.

## (b) The molecule and the correction

**Find the zero-point energy of the molecule and the correction $\Delta Z$ per absorbed atom. At what site quantum would the correction change sign if $\varepsilon_m$ were held fixed?**

**Answer.** Two nuclei have six coordinates. Three describe translation, which has no zero-point energy in a large volume. Two describe rotation, whose energy is zero in the state $J=0$. One stretch remains, with reduced mass $m/2$. The given quantum already contains this mass, so

$$Z_m=\tfrac12\varepsilon_m=\tfrac12(546)=273.0\ \text{meV per molecule}.$$

The reaction $\tfrac12\mathrm H_2+\text{empty site}\to\mathrm H\text{ in site}$ consumes half a molecule. Therefore

$$\Delta Z=Z_s-\tfrac12Z_m=\tfrac32\varepsilon_s-\tfrac14\varepsilon_m .$$

The factor $\tfrac14$ combines the half quantum of the ground state with the half molecule of the reaction. Numerically,

$$\boxed{\Delta Z=103.5-136.5=-33.0\ \text{meV per H}}$$

or $-3.18$ kJ per mole of H. The correction makes absorption more exothermic: three soft vibrations cost less than half of one stiff vibration.

Counting one site vibration instead of three would give $34.5-136.5=-102.0$ meV. Subtracting the energy of a whole molecule would give $103.5-273.0=-169.5$ meV.

Setting $\Delta Z=0$ gives $\varepsilon_s=\varepsilon_m/6=91.0$ meV. A stiffer site would make the correction positive.

As a numerical check, the harmonic Hamiltonians were diagonalized on grids. The ground energies were 103.500 meV for the three-dimensional site and 273.000 meV for the molecule, which reproduce the correction.

## (c) Effect on the equilibrium pressure

**At 300 K and fixed hydrogen content, by what factor does $\Delta Z$ change the equilibrium gas pressure? Treat the gas as ideal and hold all other contributions fixed.**

**Answer.** Equilibrium requires $\mu_{\mathrm H}=\tfrac12\mu_{\mathrm H_2}$. Separate the zero-point energies from the other terms:

$$\mu_{\mathrm H}=Z_s+f,\qquad \mu_{\mathrm H_2}=Z_m+g+k_BT\ln(p/p_r).$$

Here $f$ depends on composition and temperature, $g$ depends on temperature, and $p_r$ is a reference pressure. With the zero-point terms present,

$$Z_s+f=\tfrac12Z_m+\tfrac12g+\tfrac12k_BT\ln(p/p_r).$$

Without them the pressure is $p_0$, and

$$f=\tfrac12g+\tfrac12k_BT\ln(p_0/p_r).$$

Subtracting the second equation from the first gives

$$\Delta Z=\tfrac12k_BT\ln\frac{p}{p_0}
\quad\Longrightarrow\quad
\frac{p}{p_0}=e^{2\Delta Z/k_BT}.$$

The factor 2 appears because one molecule supplies two atoms. With $k_BT=25.85$ meV,

$$\frac{p}{p_0}=e^{-66.0/25.85}=0.078 .$$

The correction lowers the pressure needed for the same hydrogen content by a factor of about 13. Both pressures use the same $f$ and $g$, including the quantized thermal excitations, so this factor is not the ratio between quantum and classical nuclei. Nor does it predict the absolute pressure, which also requires $f$ and $g$.

## (d) Anharmonic vibrations

**Estimate the anharmonic change in $\Delta Z$. For the molecule use the Morse potential $V=D(1-e^{-aq})^2$, with $q$ the bond extension and a rough depth $D=4.7$ eV. For the site use a six-neighbour exponential repulsion whose curvature reproduces $\varepsilon_s$.**

**Answer.** Write $y=e^{-aq}$ and $c=\hbar^2/2\mu$, where $\mu=m/2$. Seek a solution with $\psi'/\psi=-(A-By)$. Since $y'=-ay$,

$$\frac{\psi''}{\psi}=(A-By)^2-aBy=A^2-(2AB+aB)y+B^2y^2 .$$

The Schrödinger equation requires $E=V-c\psi''/\psi$, with $V=D-2Dy+Dy^2$. The coefficients of $y^2$ and $y$ must vanish:

$$cB^2=D,\qquad c(2AB+aB)=2D=2cB^2 .$$

The second condition gives $A=B-a/2$. The constant term is then

$$E=D-cA^2=D-c\left(B^2-aB+\frac{a^2}{4}\right)=caB-\frac{ca^2}{4}.$$

The curvature at the minimum is $2Da^2$, so $\varepsilon_m=\hbar a\sqrt{2D/\mu}=2a\sqrt{cD}$. Hence $caB=a\sqrt{cD}=\varepsilon_m/2$ and $ca^2=\varepsilon_m^2/4D$, which gives

$$E=\frac{\varepsilon_m}{2}-\frac{\varepsilon_m^2}{16D}.$$

The wavefunction $\psi=\exp[-Aq-(B/a)e^{-aq}]$ has no node. It decays on both sides because $B/a=2D/\varepsilon_m\approx17$ makes $A$ positive. It is therefore the ground state. For $D\to\infty$ at fixed $\varepsilon_m$, the harmonic value returns.

The shift is $-546^2/(16\times4700)\approx-4.0$ meV per molecule. Half of this is subtracted in the reaction, so $\Delta Z$ rises by about 2.0 meV per H. The Morse form somewhat overstates the effect: more accurate potential curves for H$_2$ give a shift of about $-2.6$ to $-2.8$ meV per molecule, or a rise of 1.3 to 1.4 meV per H.

For the site, let each neighbour contribute $u(r)=Ce^{-(r-d)/\rho}$, with rough values $d=0.20$ nm and $\rho=0.03$ nm. For motion along one axis, two neighbours lie on the axis and four lie across it. They contribute

$$K=2u''(d)+\frac{4u'(d)}{d}=C\left(\frac{2}{\rho^2}-\frac{4}{d\rho}\right).$$

This fixes $C$ once $K$ is chosen to give 69 meV. Numerical diagonalization within about 0.1 nm of the site centre along each axis gives a lowest level of 105.7 meV, which is 2.2 meV above the harmonic value. The restriction matters: six repulsions alone do not confine the atom far out along the cube diagonals, where other palladium atoms act in the crystal. Here "ground energy" means the lowest level of the central well.

The two anharmonic shifts together raise $\Delta Z$ by about 4 meV, to roughly $-29$ meV. This is an estimate for the assumed potentials. The site part depends on the chosen repulsion: with the curvature held fixed, $\rho=0.025$ nm gives a shift of 3.7 meV and $\rho=0.035$ nm gives 1.2 meV. The real palladium–hydrogen potential may be more anharmonic.

The meaning of the input quantum also matters. In this site model the first excitation is 71.3 meV, although the curvature corresponds to 69 meV. Taking $\tfrac32$ of that excitation gives 107.0 meV, about 1.3 meV above the model's ground energy. An observed excitation is therefore not interchangeable with a harmonic quantum at this accuracy.

## (e) Expansion of the host

**Hydrogen expands the lattice. Estimate the resulting change in host zero-point energy with a Debye model. Use rough values $\Theta=270$ K, Grüneisen parameter $\gamma=2$, and an expansion per hydrogen $v_{\mathrm H}=0.2\,\Omega$, where $\Omega$ is the volume per host atom.**

**Answer.** The Debye spectrum has $9\omega^2/\omega_D^3$ modes per atom and unit frequency. Its zero-point energy per host atom is

$$z_h=\int_0^{\omega_D}\frac{\hbar\omega}{2}\frac{9\omega^2}{\omega_D^3}\,d\omega
=\frac98\hbar\omega_D=\frac98k_B\Theta=26.2\ \text{meV}.$$

The Grüneisen relation $\Theta\propto V^{-\gamma}$ gives $dz_h/z_h=-\gamma\,dV/V$. One hydrogen among $N$ host atoms changes the volume by the fraction $v_{\mathrm H}/(N\Omega)$. Multiplying by the total host energy $Nz_h$ cancels $N$:

$$\delta Z_h=-\gamma z_h\frac{v_{\mathrm H}}{\Omega}
=-2(26.2)(0.2)=-10.5\ \text{meV per H}.$$

This is a first-order estimate for dilute hydrogen. It omits changes in the bonds next to the hydrogen atom. Together with the shifts in (d), it changes $\Delta Z$ by $-6.3$ meV, to about $-39$ meV. The small sum results from partial cancellation, so it is not an error bound.

## (f) From zero temperature to 300 K

**Is $\Delta Z$ the full nuclear contribution to the absorption enthalpy at 300 K? Keep the host vibrations fixed.**

**Answer.** No. Thermal excitation must be added. Each site oscillator has mean excitation energy $\varepsilon_s/(e^{\varepsilon_s/k_BT}-1)$, so the three contribute

$$\frac{3(69)}{e^{69/25.85}-1}=15.4\ \text{meV}.$$

The gas has translational energy $\tfrac32k_BT$ and a further $k_BT$ from $pV$. Its rotational energy is the thermal average of $b\,J(J+1)$, with weights $g_J(2J+1)e^{-bJ(J+1)/k_BT}$. The nuclear-spin factor $g_J$ is 1 for even $J$ and 3 for odd $J$. A rough bond length of 0.074 nm gives $b=7.57$ meV and an average of 23.5 meV per molecule. Excitation of the stretch is negligible because $\varepsilon_m/k_BT\approx21$. Thus

$$\delta H=15.4-\tfrac12\left[\tfrac52(25.85)+23.5\right]=-28.6\ \text{meV per H},$$

using unrounded intermediate values. The total is $-61.6$ meV per H. The thermal part is nearly as large as the zero-point part, because absorption removes the translational energy, the rotational energy and the $pV$ term of the gas.

The host shift from (e) should not simply be added here. A harmonic mode of quantum $\varepsilon$ has total energy $\tfrac12\varepsilon\coth(\varepsilon/2k_BT)$, which is close to $k_BT+\varepsilon^2/(12k_BT)$ when $\varepsilon$ does not exceed $k_BT$, as holds in the Debye model used here. Only the second term depends on the frequency. In the Debye model the mean of $\varepsilon^2$ is $\tfrac35(k_B\Theta)^2$, so for the three modes per host atom this term is $3(k_B\Theta)^2/(20k_BT)\approx3.1$ meV. It varies as $\Theta^2\propto V^{-2\gamma}$, so the expansion changes it by $-2\gamma(0.2)(3.1)\approx-2.5$ meV per H. This replaces the $-10.5$ meV found at zero temperature.

Cold gas needs a separate caution. At 300 K the odd-$J$ fraction is 0.749. If the gas is cooled without conversion between odd and even $J$, about three quarters of the molecules end up at $J=1$, with energy $2b$. Relative to gas entirely in $J=0$, this stores $\tfrac12\times\tfrac34\times2b=5.7$ meV per H and makes absorption more exothermic by the same amount. Relative to fully converted gas at 77 K, which still contains many $J=1$ molecules, the difference is only about 2 meV per H.

**Comparison with real palladium hydride.** The measured heat released on forming the hydride is roughly 0.2 eV per H, so the zero-point correction is a modest but visible part of it. The value of 69 meV is close to the first excitation observed for dilute hydrogen, which is not strictly a harmonic quantum. In the site model of (d), an excitation of 69 meV requires a harmonic quantum of about 66.7 meV and gives a ground energy of 102.2 meV, or 1.3 meV below the $Z_s$ used here. In the concentrated hydride the main vibrational excitation is lower, roughly 60 meV. If all three harmonic quanta had that value, with $\varepsilon_m$ fixed, the correction would move by $\tfrac32(60-69)\approx-14$ meV, to about $-47$ meV. This is only an illustration, because neighbouring hydrogen atoms couple in the hydride and their vibrations spread into bands. The harmonic zero-point energy then follows the mean quantum over the bands, which can differ from the main peak by several meV. For the average energy of forming a hydride from metal and gas, use the mean quantum of the composition being formed. When hydrogen is added to an existing hydride, any change in the quanta of the atoms already present must be counted as well.

## Calculated quantities

```
Input site quantum: 69.0 meV
Input H2 quantum: 546.0 meV
Site zero-point energy per H: 103.5 meV
H2 zero-point energy per molecule: 273.0 meV
H2 zero-point energy per H: 136.5 meV
ZERO-POINT CORRECTION per H: -33.0 meV
Same correction, per mole of H: -3.18 kJ/mol
Correction from grid diagonalization: -33.000 meV
Site ground energy from 3D grid: 103.500 meV
H2 ground energy from grid: 273.000 meV
Vibrations found in free H2: 1 (count)
Site quantum at sign change: 91.0 meV
Wrong result with one site mode: -102.0 meV
Wrong result with whole H2 energy: -169.5 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Pressure factor from correction: 0.0778 (ratio)
Rough Pd-H distance: 0.20 nm
Rough repulsion range: 0.03 nm
Model anharmonic site ground energy: 105.7 meV
Model site anharmonic shift: 2.2 meV
Model first site excitation: 71.3 meV
3/2 times model first excitation: 107.0 meV
Rough H2 well depth: 4.7 eV
Morse shift per H2 molecule: -3.96 meV
Morse effect on correction per H: 1.98 meV
Rough host Debye temperature: 270 K
Rough Gruneisen parameter: 2 (number)
Rough expansion per H / host atomic volume: 0.2 (ratio)
Host zero-point energy per host atom: 26.2 meV
Host expansion effect per H: -10.5 meV
Sum of three cold model shifts per H: -6.3 meV
Site heat content at 300 K per H: 15.4 meV
Rough H2 bond length: 0.074 nm
H2 rotational constant: 7.57 meV
H2 rotational heat at 300 K per molecule: 23.5 meV
Odd-J fraction at 300 K: 0.749 (fraction)
Gas enthalpy above ground state per H: 44.1 meV
Thermal enthalpy shift at 300 K per H: -28.6 meV
Zero-point plus thermal shift per H: -61.6 meV
Frozen odd-J energy in cold gas per H: 5.7 meV
```
